# Hybridization expansion of an impurity model: bath determinants and segment weights

An impurity has flavours $a$ (spin, or spin and orbital), each coupled to its own bath of non-interacting electrons. The Hamiltonian is $H=H_0+H_{\rm hyb}$ with $H_0=H_{\rm loc}+H_{\rm bath}$ and

$$H_{\rm loc}=\sum_a\epsilon_a n_a+\sum_{a<b}U_{ab}n_an_b,\qquad H_{\rm bath}=\sum_{a,p}e_{pa}c^\dagger_{pa}c_{pa},$$

$$H_{\rm hyb}=\sum_a\big(D_a^\dagger+D_a\big),\qquad D_a^\dagger=d_a^\dagger C_a,\qquad C_a=\sum_pV_{pa}c_{pa}.$$

Here $n_a=d_a^\dagger d_a$, and all one-particle energies are measured from the chemical potential. We set $\hbar=k_B=1$. Energies are in a model unit $E_0$ and imaginary times in $1/E_0$. An operator at imaginary time $\tau$ is $O(\tau)=e^{\tau H_0}Oe^{-\tau H_0}$. The symbol $T$ puts later times to the left, with a minus sign for each exchange of two fermion operators.

The problem is to write $Z={\rm Tr}\,e^{-\beta H}$ as a sum over histories of the impurity alone, with weights that a Monte Carlo program can evaluate.

## (a) Expand $Z$ in the hybridization. Which terms survive, and with what prefactor?

**Solution.** Let $S(\tau)=e^{\tau H_0}e^{-\tau H}$. Differentiation gives

$$\frac{dS}{d\tau}=e^{\tau H_0}(H_0-H)e^{-\tau H}=-H_{\rm hyb}(\tau)S(\tau),\qquad S(0)=1.$$

Iterating the integral form of this equation gives the time-ordered exponential, so

$$Z=\sum_{n}\frac{(-1)^n}{n!}\int_0^\beta d\tau_1\cdots d\tau_n\,{\rm Tr}\big[e^{-\beta H_0}\,T\,H_{\rm hyb}(\tau_1)\cdots H_{\rm hyb}(\tau_n)\big].$$

For a finite bath $H_{\rm hyb}$ is a bounded matrix. The $n$-th term is then at most a constant times $(\beta\|H_{\rm hyb}\|)^n/n!$, and the series converges absolutely.

Each factor $H_{\rm hyb}$ is a sum of $D_a^\dagger$ and $D_a$. The first removes an electron from bath $a$ and the second returns one. Since $H_{\rm bath}$ conserves the number of electrons in each bath, the trace vanishes unless $D_a^\dagger$ and $D_a$ occur equally often, $k_a$ times each. Hence $n=2\sum_ak_a$ is even and $(-1)^n=1$.

The vertices $D_a^\dagger$ and $D_a$ contain two fermion operators each, so $T$ reorders them without signs. The number of ways to distribute them over the $n$ factors is $n!/\prod_a(k_a!)^2$, and the $n!$ cancels. Calling the times of $D_a^\dagger$ starts $s_i$ and those of $D_a$ ends $e_i$, we have

$$Z=\sum_{\{k_a\}}\prod_a\frac1{(k_a!)^2}\int ds\,de\;{\rm Tr}\Big[e^{-\beta H_0}\,T\prod_a\prod_{i=1}^{k_a}D_a^\dagger(s_i)D_a(e_i)\Big].\tag{1}$$

The times $s_i,e_i$ belong to flavour $a$; this label is suppressed. Each integral runs over $[0,\beta]$.

## (b) Separate the bath from the impurity, and evaluate the bath average.

**Solution.** One pair of vertices is $d^\dagger(s)C(s)\,C^\dagger(e)d(e)$. Moving $d(e)$ left past two bath operators costs two minus signs, so under $T$ it equals $d^\dagger(s)d(e)\;C(s)C^\dagger(e)$. Both new pairs are even and can be collected without further signs. Impurity and bath operators anticommute as operators, with the same sign that $T$ assigns, so the time-ordered product splits into an impurity part and a bath part. Both conserve particle number, and the trace factorizes. For each flavour the bath supplies

$$B_k=\Big\langle T\prod_{i=1}^kC(s_i)C^\dagger(e_i)\Big\rangle_{\rm bath}.$$

**Wick's theorem.** Take a product $O_1O_2\cdots O_{2k}$ of bath operators, each linear in the $c_p$ or in the $c_p^\dagger$. First let $O_1=c_p$. Anticommuting it to the far right gives

$$c_pO_2\cdots O_{2k}=\sum_{j=2}^{2k}(-1)^j\{c_p,O_j\}\prod_{l\ne1,j}O_l\;-\;O_2\cdots O_{2k}c_p .$$

The last sign is $(-1)^{2k-1}$, and the anticommutators are numbers. Since $c_pe^{-\beta H_{\rm bath}}=e^{-\beta e_p}e^{-\beta H_{\rm bath}}c_p$, cyclicity of the trace gives $\langle O_2\cdots O_{2k}c_p\rangle=e^{-\beta e_p}\langle c_pO_2\cdots O_{2k}\rangle$. Therefore

$$\langle c_pO_2\cdots O_{2k}\rangle=\sum_{j}(-1)^j\frac{\{c_p,O_j\}}{1+e^{-\beta e_p}}\Big\langle\prod_{l\neq1,j}O_l\Big\rangle .$$

For $k=1$ this says that the fraction is $\langle c_pO_j\rangle$. The same argument holds for $c_p^\dagger$ with $e_p\to-e_p$. By linearity,

$$\langle O_1\cdots O_{2k}\rangle=\sum_j(-1)^j\langle O_1O_j\rangle\Big\langle\prod_{l\ne1,j}O_l\Big\rangle .$$

Repeating the step leaves a sum over all pairings, each with the sign of the permutation that brings partners together. Time ordering permutes both sides alike, so the result also holds for $T$-products.

Pairs $CC$ and $C^\dagger C^\dagger$ average to zero. A surviving pairing joins $C(s_i)$ to $C^\dagger(e_{\sigma(i)})$ for some permutation $\sigma$. It is reached by permuting the $C^\dagger$ among their places. Exchanging two fermion operators gives $-1$ whatever stands between them, if the rest stays in place, so the total sign is ${\rm sgn}\,\sigma$. With $g(\tau)=\langle TC(\tau)C^\dagger(0)\rangle$,

$$B_k=\sum_\sigma{\rm sgn}\,\sigma\prod_ig(s_i-e_{\sigma(i)})=\det\big[g(s_i-e_j)\big].$$

**The hybridization function.** From $c_p(\tau)=e^{-e_p\tau}c_p$,

$$g(\tau)=\sum_p|V_p|^2\frac{e^{-e_p\tau}}{1+e^{-\beta e_p}}\quad(0<\tau<\beta),\qquad g(\tau)=-g(\tau+\beta)\quad(-\beta<\tau<0).$$

The second form follows from $-\langle C^\dagger(0)C(\tau)\rangle=-\sum_p|V_p|^2e^{-e_p\tau}/(e^{\beta e_p}+1)$. Define $\Delta(\tau)=-g(\tau)$. At a fermionic Matsubara frequency $e^{i\omega\beta}=-1$, so

$$\int_0^\beta e^{i\omega\tau}\Delta(\tau)\,d\tau=-\sum_p\frac{|V_p|^2}{1+e^{-\beta e_p}}\,\frac{-e^{-\beta e_p}-1}{i\omega-e_p}=\sum_p\frac{|V_p|^2}{i\omega-e_p}.$$

Thus $\det[g]=(-1)^k\det[\Delta]$. Writing $d^\dagger(s_i)d(e_i)=-d(e_i)d^\dagger(s_i)$ under $T$ gives another $(-1)^k$, and the two cancel:

$$\frac{Z}{Z_{\rm bath}}=\sum_{\{k_a\}}\prod_a\frac1{(k_a!)^2}\int ds\,de\;{\rm Tr}_{\rm loc}\Big[e^{-\beta H_{\rm loc}}T\prod_{a,i}d_a(e_i)d_a^\dagger(s_i)\Big]\prod_a\det\Delta_a(s_i-e_j).\tag{2}$$

Exchanging two starts of one flavour changes the sign of both the trace and the determinant, and so does exchanging two ends. All $(k_a!)^2$ labellings therefore contribute equally. We may drop the prefactor and integrate over $s_1<\dots<s_{k_a}$ and $e_1<\dots<e_{k_a}$.

The bath now enters through $\Delta_a$ alone, so its levels may become a continuum. Let $M=\sum_p|V_p|^2$ be finite. Then $|\Delta(\tau)|\le M$, and Hadamard's inequality gives $|\det\Delta|\le(M\sqrt k)^k$. The order-$k$ contribution of a flavour is bounded by a constant times $(\beta^2M\sqrt k)^k/(k!)^2$, whose sum converges.

## (c) Evaluate the impurity trace for the density-density interaction.

**Solution.** Every $n_a$ commutes with $H_{\rm loc}$. Between vertices the impurity therefore stays in one occupation state, and $n_a(\tau)$ is a step function: it rises from 0 to 1 at a start and falls from 1 to 0 at an end. Two successive starts of the same flavour give zero, because $(d_a^\dagger)^2=0$. Two successive ends vanish likewise. Starts and ends must alternate around the circle of length $\beta$, which cuts each history into occupied segments.

The evolution operators between vertices multiply to $\exp(-\int_0^\beta E[n(\tau)]d\tau)$, where $E$ is the eigenvalue of $H_{\rm loc}$. Define the occupied length and the overlap,

$$\ell_a=\int_0^\beta n_a(\tau)\,d\tau,\qquad O_{ab}=\int_0^\beta n_a(\tau)n_b(\tau)\,d\tau .$$

Then

$$\int_0^\beta E\,d\tau=\sum_a\epsilon_a\ell_a+\sum_{a<b}U_{ab}O_{ab}.$$

What remains is the sign of the product of bare operators. When vertices of different flavours interleave, $T$ produces a sign for each crossing. Regrouping the bare operators by flavour produces the same signs again, since these operators anticommute. The two cancel, and each flavour can be treated separately:

- **Empty at $\tau=0$.** The order is $s_1<e_1<s_2<\cdots$. Time ordering gives $d(e_k)d^\dagger(s_k)\cdots d(e_1)d^\dagger(s_1)$. Only whole pairs were moved, so the sign is $\sigma_a=1$.
- **Occupied at $\tau=0$.** The order is $e_1<s_1<e_2<\cdots$. Each pair must be reversed, $d(e_i)d^\dagger(s_i)\to-d^\dagger(s_i)d(e_i)$, so $\sigma_a=(-1)^{k_a}$. One segment then wraps through $\tau=0$.

The expectation value of the ordered bare product in the initial state is 1 in both cases. At $k_a=0$ there are no vertices, and the trace contains both an empty line and a full line, with $\ell_a=0$ and $\ell_a=\beta$. The expansion becomes

$$\frac{Z}{Z_{\rm bath}}=\sum_{\rm segments}\int w,\qquad w=\Big[\prod_a\sigma_a\det\Delta_a(s_i-e_j)\Big]\exp\Big(-\sum_a\epsilon_a\ell_a-\sum_{a<b}U_{ab}O_{ab}\Big).\tag{3}$$

The interaction acts only while two flavours are occupied together. For $U_{ab}=0$ the weight is a product over flavours. For vanishing hybridization only the lines without vertices remain, and they sum to the partition function of the isolated impurity.

If $H_{\rm loc}$ contains spin exchange or pair hopping, occupations change between vertices and (3) fails. Equation (2) still holds, but its trace no longer reduces to lengths and overlaps; it can be evaluated as a product of matrices in the impurity states.

## (d) Can $w$ be used as a probability density? What are the signs of the single contractions?

**Solution.** Rotate the levels of each finite bath into an open chain whose first orbital $f_0$ is proportional to the combination $C_a$. The Lanczos construction does this: it makes $H_{\rm bath}$ tridiagonal. The phases of the orbitals are free, so they can be chosen to give

$$C_a=-v_af_0,\qquad H_{{\rm bath},a}=\sum_m\alpha_mf_m^\dagger f_m-\sum_mt_m\big(f_m^\dagger f_{m+1}+f_{m+1}^\dagger f_m\big),\qquad v_a,t_m\ge0.$$

List the modes as $d,f_0,f_1,\dots$, one flavour after another, and use the occupation basis in this order. A hop between neighbouring modes passes no other electron, so its matrix elements are 0 or 1. All off-diagonal elements of $-H_0$ are then non-negative. Adding a constant makes the diagonal non-negative too, and the power series shows that $e^{-\tau H_0}$ has no negative element. The matrices $-D_a^\dagger=v_ad_a^\dagger f_0$ and $-D_a$ have none either.

The number of vertices is even, so each $D$ in (1) may be replaced by $-D$. The integrand is then the trace of a product of non-negative matrices, and $w\ge0$. The argument applies to one flavour alone, so each $\sigma_a\det\Delta_a\ge0$. A continuous bath is a limit of finite ones and inherits the inequality. Hence $w$, divided by its total, is a probability density.

The proof needs separate baths. If hybridization mixes flavours, contractions between different flavours appear, one larger determinant replaces the product, and this argument no longer excludes negative weights.

Single contractions behave differently. Take segments that do not wrap. For $i\le j$ we have $s_i<e_j$, so $\Delta(s_i-e_j)>0$. For $i>j$ the argument is positive and $\Delta<0$. The contraction $\sigma$ thus has the sign

$${\rm sgn}\,\sigma\,(-1)^{m},\qquad m=\text{number of }i\text{ with }i>\sigma(i).$$

For $k=2$ both contractions are positive. For $k=3$ consider $\sigma=(2,3,1)$, which joins $s_1,s_2,s_3$ to $e_2,e_3,e_1$. It is even and has $m=1$, so it is negative. The other cyclic permutation, $(3,1,2)$, has $m=2$. The three transpositions are odd with $m=1$, and the identity has $m=0$. These five are positive. Sampling contractions one by one would thus meet negative weights from third order on, while their sum has none.

## (e) Compute the weight of one configuration.

Take two flavours with $\beta=4/E_0$, $U=2E_0$, $\epsilon_\uparrow=-1.3E_0$ and $\epsilon_\downarrow=-0.9E_0$. Each flavour has bath levels $-0.6E_0$ and $0.8E_0$ with amplitudes $0.5E_0$ and $0.4E_0$. The up electron occupies $[0.3,1.1]$, $[1.6,2.2]$ and $[2.9,3.7]$. The down electron leaves at $0.7$ and returns at $2.0$.

**Solution.** With times in $1/E_0$ and energies in $E_0$, the first matrix element is

$$\Delta(0.3-1.1)=-\Delta(3.2)=\frac{0.25\,e^{0.6\times3.2}}{1+e^{2.4}}+\frac{0.16\,e^{-0.8\times3.2}}{1+e^{-3.2}}=0.1537 .$$

The other elements follow in the same way:

$$\Delta_\uparrow(s_i-e_j)=\begin{pmatrix}0.1537&0.1020&0.1249\\-0.1311&0.1700&0.0986\\-0.0977&-0.1195&0.1537\end{pmatrix}E_0^2 .$$

The six signed contractions are:

| Ends joined to $s_1,s_2,s_3$ | Contribution ($10^{-3}E_0^6$) |
|---|---|
| $e_1,e_2,e_3$ | 4.018 |
| $e_1,e_3,e_2$ | 1.811 |
| $e_2,e_1,e_3$ | 2.055 |
| $e_2,e_3,e_1$ | −0.982 |
| $e_3,e_1,e_2$ | 1.957 |
| $e_3,e_2,e_1$ | 2.074 |

Their sum is $\det\Delta_\uparrow=0.01093\,E_0^6$, and the negative term is the one found in (d). The down electron is present at $\tau=0$, so $\sigma_\downarrow=-1$. Since $\Delta(2.0-0.7)=-0.0997E_0^2$, its bath factor is $+0.0997E_0^2$.

The lengths are $\ell_\uparrow=0.8+0.6+0.8=2.2$ and $\ell_\downarrow=0.7+2.0=2.7$. The down electron occupies $[0,0.7]$ and $[2.0,4]$, so the three up segments share $0.4$, $0.2$ and $0.8$ with it, and $O=1.4$. The local factor is

$$\exp(1.3\times2.2+0.9\times2.7-2\times1.4)=e^{2.49}=12.06 .$$

The weight is $w=0.01093\times0.0997\times12.06\,E_0^8=0.0131\,E_0^8$. It is a density in eight times, so its integral is dimensionless.

## (f) Which observables can be read from the segments? Evaluate them for this model.

**Solution.** Differentiating $\ln Z$ gives $\partial\ln Z/\partial\epsilon_a=-\beta\langle n_a\rangle$. In (3) the same derivative brings down $-\ell_a$. The derivative with respect to $U_{ab}$ works in the same way, so

$$\langle n_a\rangle=\frac{\langle\ell_a\rangle}{\beta},\qquad\langle n_an_b\rangle=\frac{\langle O_{ab}\rangle}{\beta},$$

where averages on the right are taken with weight $w$. Next, multiply the hybridization of flavour $a$ by $\lambda$. Each term acquires $\lambda^{2k_a}$, so $\partial\ln Z/\partial\lambda$ at $\lambda=1$ is $2\langle k_a\rangle$. It is also $-\beta\langle H_{{\rm hyb},a}\rangle$. Therefore

$$\langle k_a\rangle=-\tfrac12\beta\langle H_{{\rm hyb},a}\rangle .$$

The mean order measures the hybridization energy. If that energy tends to a constant on cooling, the matrices grow in proportion to $\beta$.

For the model of (e), the integrals in (3) were estimated by direct random sampling. For each flavour, each order up to 5 and each choice of empty or occupied at $\tau=0$, a set of times was drawn uniformly and sorted. Within a batch, every up set was combined sample by sample with every down set. The mean weight was multiplied by the volume $\beta^{2k_a}/(2k_a)!$ of each flavour's ordered times. There were 40 batches of 4000 samples per case, and the scatter between batches gives the standard errors. The reference values come from diagonalizing the full Hamiltonian, which has six modes and 64 states.

| Quantity | Diagonalization | Sampling |
|---|---|---|
| $Z/Z_{\rm bath}$ | 697.6 | 697.7 ± 0.5 |
| $\langle n_\uparrow\rangle$ | 0.7432 | 0.7431 ± 0.0002 |
| $\langle n_\downarrow\rangle$ | 0.2780 | 0.2780 ± 0.0003 |
| $\langle n_\uparrow n_\downarrow\rangle$ | 0.0987 | 0.0987 ± 0.0001 |
| $\langle k_\uparrow\rangle$ | 0.5741 | 0.5738 ± 0.0002 |
| $\langle k_\downarrow\rangle$ | 0.6396 | 0.6398 ± 0.0003 |

The double occupancy is less than half of $\langle n_\uparrow\rangle\langle n_\downarrow\rangle=0.207$. At $U=0$ the weight factorizes and the two would be equal, so the difference comes from the factor $e^{-UO}$. The hybridization energies are $-2\langle k_a\rangle/\beta=-0.287E_0$ for up and $-0.320E_0$ for down.

The share of $Z$ carried by total order $k_\uparrow+k_\downarrow=0,1,\dots,5$ is, in the sampling, $0.317$, $0.333$, $0.217$, $0.096$, $0.030$ and $0.007$. The first can be found by hand, since without vertices only the four impurity states contribute:

$$\frac{1+e^{5.2}+e^{3.6}+e^{0.8}}{697.6}=0.317 .$$

Direct sampling suffices here: orders above 5 per flavour carry only about $10^{-5}$ of $Z$, and the standard errors are small. On cooling, more orders contribute, and the exponent of the local factor, whose range grows with $\beta$, varies more from one configuration to another. Then (3) can instead be sampled by a Markov chain with $w$ as its target density. Inserting and removing segments is not enough for such a chain. Removing the last segment always leaves the empty line, and no segment fits into a full line, so the full line is never reached. Its weight is not small: the single term with a full up line and an empty down line is already $e^{5.2}/697.6=0.26$ of $Z$. The chain needs a further move that reaches it. One choice is to insert and remove empty gaps (anti-segments) within occupied stretches, since removing the last gap leaves the full line.
